# Reading film-stress deflection with an optical lever calibrated by an end load: a program that tests the result

```python
"""Optical lever on a cantilever: calibrated by an end load, used for film stress.

Result under test: the lever reads the tip slope. An end load gives
deflection/slope = 2L/3, a uniform film stress gives L/2, so the end-load
calibration reports 4/3 of the true film-induced tip deflection.
Symbols: L length, b width, h thickness of the cantilever; h_f film thickness;
spot, push = positions of light spot and calibration force in units of L;
M biaxial modulus, Q plane-stress stiffnesses of the (001) silicon plate.
"""
import numpy as np
from numpy.polynomial import Legendre
from scipy.linalg import solveh_banded


class Chain:
    """Rigid links joined by torsion springs; length 1, bending stiffness 1.

    force: transverse force at position push; bend: preferred curvature.
    """

    def __init__(self, force=0.0, push=1.0, bend=0.0, finite=False, links=2000):
        step = 1.0 / links
        centre = (np.arange(links) + 0.5) * step
        bands = np.zeros((2, links))
        bands[0, 1:] = -1 / step
        bands[1] = 2 / step
        bands[1, 0] = 3 / step      # clamp spring spans half a link
        bands[1, -1] = 1 / step
        # each spring prefers the angle bend*(its length)
        spring_torque = bend * np.ones(links)
        preferred = spring_torque - np.append(spring_torque[1:], 0.0)
        angle = np.zeros(links)
        for _ in range(60 if finite else 1):
            torque = force * step * (centre < push) * np.cos(angle)
            angle = solveh_banded(bands, torque + preferred)
        rise = np.sin(angle) if finite else angle
        self.nodes = np.linspace(0, 1, links + 1)
        self.height = np.append(0.0, np.cumsum(step * rise))
        self.places = np.concatenate(([0.0], centre, [1.0]))
        end_angle = 1.5 * angle[-1] - 0.5 * angle[-2]
        self.angles = np.concatenate(([0.0], angle, [end_angle]))

    def deflection(self, place):
        return np.interp(place, self.nodes, self.height)

    def slope(self, place):
        return np.interp(place, self.places, self.angles)


def reported_over_true(spot=1.0, push=1.0):
    load = Chain(force=1.0, push=push)
    film = Chain(bend=1.0)
    factor = load.deflection(push) / load.slope(spot)
    return factor * film.slope(spot) / film.deflection(1.0)


# ---- the two conversion factors and their ratio, from the chain
load_chain, film_chain = Chain(force=1.0), Chain(bend=1.0)
factor_load = load_chain.deflection(1.0) / load_chain.slope(1.0)
factor_film = film_chain.deflection(1.0) / film_chain.slope(1.0)
ratio_chain = reported_over_true()
assert abs(factor_load - 2 / 3) < 1e-5
assert abs(factor_film - 1 / 2) < 1e-5
assert abs(ratio_chain - 4 / 3) < 1e-5
for spot in (0.3, 2 / 3, 0.9):
    assert abs(reported_over_true(spot=spot) - 4 / (3 * (2 - spot))) < 1e-5
for push in (0.7, 0.9):
    assert abs(reported_over_true(push=push) - 4 * push / 3) < 1e-5


# ---- finite rotations: both loadings brought to the same tip slope
def finite_slope_ratio(tip_slope):
    force = 2 * tip_slope
    for _ in range(8):
        load = Chain(force=force, finite=True)
        force *= tip_slope / load.slope(1.0)
    load = Chain(force=force, finite=True)
    film = Chain(bend=tip_slope, finite=True)
    arc = (1 - np.cos(tip_slope)) / tip_slope
    assert abs(film.deflection(1.0) / arc - 1) < 1e-5
    assert abs(load.slope(1.0) / tip_slope - 1) < 1e-8
    return load.deflection(1.0) / film.deflection(1.0)


# ---- example inputs (rough typical values), SI units
L, b, h, h_f = 450e-6, 50e-6, 2e-6, 20e-9
film_stress = 50e6
c11, c12, c44 = 166e9, 64e9, 80e9            # silicon
gold_young, gold_poisson = 78e9, 0.42
alpha_gold, alpha_si = 14e-6, 2.6e-6
gain = 500.0                                 # detector, V/rad
push_depth = 300e-9
spot_gap, push_gap = 20e-6, 10e-6

# plane-stress stiffness in cube axes, then turned by 45 degrees to [110]
q11, q12 = c11 - c12**2 / c11, c12 - c12**2 / c11
Q11 = (q11 + q12) / 2 + c44
Q12 = (q11 + q12) / 2 - c44
Q66 = (q11 - q12) / 2
M = Q11 + Q12
young_110 = Q11 - Q12**2 / Q11
poisson_110 = Q12 / Q11
# independent check: Young's modulus along [110] from the 3D compliance
stiff = np.diag([c11 - c12] * 3 + [c44] * 3)
stiff[:3, :3] += c12
pull = np.array([0.5, 0.5, 0, 0, 0, 0.5])    # unit tension along [110]
strain = np.linalg.solve(stiff, pull)
assert abs(1 / (pull @ strain) / young_110 - 1) < 1e-10


# ---- Stoney relation against force and moment balance of two layers
M_gold = gold_young / (1 - gold_poisson)


def stoney_curvature(thickness):
    return 6 * film_stress * thickness / (M * h**2)


def two_layer_curvature(thickness):
    low, mid, top = -h / 2, h / 2, h / 2 + thickness

    def moment(power, start, stop):
        return (stop**(power + 1) - start**(power + 1)) / (power + 1)
    stiffness = [M * moment(p, low, mid) + M_gold * moment(p, mid, top)
                 for p in range(3)]
    matrix = np.array([[stiffness[0], -stiffness[1]],
                       [stiffness[1], -stiffness[2]]])
    source = [-film_stress * moment(p, mid, top) for p in range(2)]
    scale = np.array([1.0, 1 / h])
    return (np.linalg.solve(matrix * scale, source) * scale)[1]


thin = 1e-5 * h
assert abs(two_layer_curvature(thin) / stoney_curvature(thin) - 1) < 1e-4
thickness_error = two_layer_curvature(h_f) / stoney_curvature(h_f) - 1


# ---- orthotropic clamped plate, energy minimised in a polynomial basis
def plate_factors(nx, ny):
    """Tip deflection/slope (units of L): point load, film, cylinder test."""
    width = b / L
    d12, d66 = Q12 / Q11, Q66 / Q11
    gx, wx = np.polynomial.legendre.leggauss(nx + 4)
    gy, wy = np.polynomial.legendre.leggauss(2 * ny + 2)
    gx, wx = (gx + 1) / 2, wx / 2
    gy, wy = gy * width / 2, wy * width / 2
    along = [Legendre.basis(i, domain=[0, 1]).integ(2, lbnd=0)
             for i in range(nx)]             # zero height and slope at clamp
    across = [Legendre.basis(2 * j, domain=[-width / 2, width / 2])
              for j in range(ny)]

    def table(functions, order, points):
        return np.array([(f.deriv(order) if order else f)(points)
                         for f in functions])
    kxx = np.kron(table(along, 2, gx), table(across, 0, gy))
    kyy = np.kron(table(along, 0, gx), table(across, 2, gy))
    kxy = 2 * np.kron(table(along, 1, gx), table(across, 1, gy))
    weight = np.kron(wx, wy)
    matrix = ((kxx * weight) @ (kxx + d12 * kyy).T
              + (kyy * weight) @ (d12 * kxx + kyy).T
              + d66 * (kxy * weight) @ kxy.T)
    one, middle = np.array([1.0]), np.array([0.0])
    tip = np.kron(table(along, 0, one), table(across, 0, middle))[:, 0]
    tilt = np.kron(table(along, 1, one), table(across, 0, middle))[:, 0]
    norm = 1 / np.sqrt(np.diag(matrix))
    scaled = matrix * np.outer(norm, norm)
    factors = []
    for source in (tip, (kxx + kyy) @ weight, (kxx + d12 * kyy) @ weight):
        answer = norm * np.linalg.solve(scaled, norm * source)
        factors.append((tip @ answer) / (tilt @ answer))
    return factors


coarse, fine = plate_factors(16, 4), plate_factors(26, 6)
assert abs(fine[2] - 0.5) < 1e-6             # exactly cylindrical bending
plate_ratio = fine[0] / fine[1]
plate_shift = plate_ratio - coarse[0] / coarse[1]
assert abs(plate_shift) < 2e-3
assert abs(plate_ratio / (4 / 3) - 1) < 0.02

# ---- worked example: end-load conversion factor taken from the chain
curvature = stoney_curvature(h_f)
film_slope = curvature * L
push_slope = push_depth / (factor_load * L)
push_signal = gain * push_slope
sensitivity = push_depth / push_signal
film_signal = gain * film_slope
reported = sensitivity * film_signal
true = curvature * L**2 / 2
assert abs(reported / true - 4 / 3) < 1e-5


def stress_from_deflection(deflection):
    return M * h**2 * (2 * deflection / L**2) / (6 * h_f)


slope_effect = finite_slope_ratio(film_slope) / ratio_chain - 1
large_effect = finite_slope_ratio(0.3) / ratio_chain - 1
spot_ratio = reported_over_true(spot=1 - spot_gap / L)
push_ratio = reported_over_true(push=1 - push_gap / L)
thermal = M_gold * (alpha_gold - alpha_si)

print(f"End load, deflection/(slope L), chain: {factor_load:.5f}")
print(f"Film stress, deflection/(slope L), chain: {factor_film:.5f}")
print(f"Reported/true deflection, chain: {ratio_chain:.5f}")
print(f"Same with spot at 2L/3: {reported_over_true(spot=2/3):.5f}")
print(f"Length, width, thickness: {L*1e6:.0f}, {b*1e6:.0f}, {h*1e6:.0f} um")
print(f"Film thickness: {h_f*1e9:.0f} nm")
print(f"Film stress put in: {film_stress/1e6:.1f} MPa")
print(f"Silicon c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"Young's modulus along [110]: {young_110/1e9:.1f} GPa")
print(f"Poisson ratio in (001), [110] axes: {poisson_110:.4f}")
print(f"Biaxial modulus M of silicon (001): {M/1e9:.1f} GPa")
print(f"Detector gain: {gain:.0f} V/rad")
print(f"Calibration push: {push_depth*1e9:.0f} nm")
print(f"Slope in calibration: {push_slope*1e3:.4f} mrad")
print(f"Signal in calibration: {push_signal:.4f} V")
print(f"End-load sensitivity: {sensitivity*1e9:.1f} nm/V")
print(f"Film curvature: {curvature:.3f} 1/m")
print(f"Film tip slope: {film_slope*1e3:.3f} mrad")
print(f"Film signal: {film_signal:.4f} V")
print(f"Reported deflection: {reported*1e9:.1f} nm")
print(f"True deflection: {true*1e9:.1f} nm")
print(f"Excess: {(reported-true)*1e9:.1f} nm")
print(f"Correct sensitivity for film: {true/film_signal*1e9:.1f} nm/V")
print(f"Stress from reported: {stress_from_deflection(reported)/1e6:.2f} MPa")
print(f"Stress from true: {stress_from_deflection(true)/1e6:.2f} MPa")
print(f"Ratio, spot {spot_gap*1e6:.0f} um short of end: {spot_ratio:.4f}")
print(f"Ratio, push {push_gap*1e6:.0f} um short of end: {push_ratio:.4f}")
print(f"Finite-slope change of ratio, both at film slope: {slope_effect*1e6:.2f} ppm")
print(f"Finite-slope change of ratio, 0.3 rad: {large_effect*100:.3f} %")
print(f"Plate, end load, deflection/(slope L): {fine[0]:.5f}")
print(f"Plate, film, deflection/(slope L): {fine[1]:.5f}")
print(f"Plate, reported/true: {plate_ratio:.4f}")
print(f"Plate ratio shift, 64 to 156 functions: {plate_shift:.1e}")
print(f"Gold Young's modulus: {gold_young/1e9:.0f} GPa")
print(f"Gold Poisson ratio: {gold_poisson:.2f}")
print(f"Two-layer change of Stoney curvature: {thickness_error*100:.2f} %")
print(f"Expansion, gold and Si: {alpha_gold*1e6:.1f}, {alpha_si*1e6:.1f} ppm/K")
print(f"Thermal mismatch stress, size: {thermal/1e6:.2f} MPa/K")
print("all good")
```

Output:

```
End load, deflection/(slope L), chain: 0.66667
Film stress, deflection/(slope L), chain: 0.50000
Reported/true deflection, chain: 1.33333
Same with spot at 2L/3: 1.00000
Length, width, thickness: 450, 50, 2 um
Film thickness: 20 nm
Film stress put in: 50.0 MPa
Silicon c11, c12, c44: 166, 64, 80 GPa
Young's modulus along [110]: 169.7 GPa
Poisson ratio in (001), [110] axes: 0.0606
Biaxial modulus M of silicon (001): 180.7 GPa
Detector gain: 500 V/rad
Calibration push: 300 nm
Slope in calibration: 1.0000 mrad
Signal in calibration: 0.5000 V
End-load sensitivity: 600.0 nm/V
Film curvature: 8.303 1/m
Film tip slope: 3.736 mrad
Film signal: 1.8682 V
Reported deflection: 1120.9 nm
True deflection: 840.7 nm
Excess: 280.2 nm
Correct sensitivity for film: 450.0 nm/V
Stress from reported: 66.67 MPa
Stress from true: 50.00 MPa
Ratio, spot 20 um short of end: 1.2766
Ratio, push 10 um short of end: 1.3036
Finite-slope change of ratio, both at film slope: -0.10 ppm
Finite-slope change of ratio, 0.3 rad: -0.063 %
Plate, end load, deflection/(slope L): 0.66601
Plate, film, deflection/(slope L): 0.50064
Plate, reported/true: 1.3303
Plate ratio shift, 64 to 156 functions: -8.0e-05
Gold Young's modulus: 78 GPa
Gold Poisson ratio: 0.42
Two-layer change of Stoney curvature: -1.96 %
Expansion, gold and Si: 14.0, 2.6 ppm/K
Thermal mismatch stress, size: 1.53 MPa/K
all good
```
